# Height fluctuation of trimethylaluminium in a soft surface mode: test program

```python
"""Height fluctuation of an adsorbed molecule in a harmonic surface mode.

Result under test (atomic units, T = thermal energy):
    variance = coth(w / 2T) / (2 m w)
with limits 1/(2 m w) at low T and T/(m w^2) at high T.
m: molecular mass, w: angular frequency, k = m w^2: force constant.
Neglected effects are sized with a Morse well (depth D, range parameter a)
and with a chain of two masses (moving surface atom, flexible molecule).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
TIME_S = const.physical_constants["atomic unit of time"][0]
EV = const.e / HARTREE_J                 # one eV in hartree
ANG = const.angstrom / BOHR_M            # one angstrom in bohr
AMU = const.atomic_mass / const.m_e      # one amu in electron masses
KELVIN = const.k / HARTREE_J             # thermal energy of one kelvin
WAVENUMBER = const.h * const.c * 100 / HARTREE_J   # one cm-1 in hartree


def mode_variance(w, temp):
    """Thermal variance of a unit-mass oscillator; temp = 0 is allowed."""
    w = np.asarray(w, dtype=float)
    if temp == 0:
        return 1 / (2 * w)
    return 1 / (2 * w * np.tanh(w / (2 * temp)))


def moments(x, weight):
    weight = weight / weight.sum()
    mean = np.sum(weight * x)
    return mean, np.sum(weight * (x - mean) ** 2)


def quantum_moments(x, potential, mass, temp):
    """Ground-state and thermal moments from finite differences."""
    step = x[1] - x[0]
    diagonal = potential + 1 / (mass * step**2)
    off = np.full(len(x) - 1, -1 / (2 * mass * step**2))
    energy, state = eigh_tridiagonal(diagonal, off)
    population = np.exp(-(energy - energy[0]) / temp)
    ground = moments(x, state[:, 0] ** 2)
    thermal = moments(x, (state**2) @ population)
    return ground, thermal


def chain(anchor, link, inner, outer):
    """Modes of: fixed wall - anchor spring - inner - link spring - outer."""
    stiffness = np.array([[anchor + link, -link], [-link, link]])
    root = np.sqrt(np.array([inner, outer]))
    w2, vectors = np.linalg.eigh(stiffness / np.outer(root, root))
    return stiffness, np.sqrt(w2), vectors / root[:, None]


def covariance(w, shape, temp):
    return (shape * mode_variance(w, temp)) @ shape.T


# Inputs
mass_amu, wave, kelvin = 72.0, 100.0, 400.0
depth_ev = 0.6
oxygen_amu, oxygen_wave = 16.0, 400.0
al_amu, methyls_amu, bend_wave = 27.0, 45.0, 200.0

m, w, temp = mass_amu * AMU, wave * WAVENUMBER, kelvin * KELVIN
k = m * w**2
zero_point = np.sqrt(1 / (2 * m * w))
classical = np.sqrt(temp / k)
full = np.sqrt(mode_variance(w, temp) / m)
wrong_sum = np.hypot(zero_point, classical)
cross_temp = w / 2

# Harmonic well: diagonalization and Boltzmann sum against the formulas
x = np.arange(-1.0, 1.0, 0.002) * ANG
harmonic = 0.5 * k * x**2
ground, thermal = quantum_moments(x, harmonic, m, temp)
boltzmann = moments(x, np.exp(-harmonic / temp))
assert abs(ground[1] / zero_point**2 - 1) < 1e-3
assert abs(thermal[1] / full**2 - 1) < 3e-4
assert abs(boltzmann[1] / classical**2 - 1) < 1e-6
excess = thermal[1] / boltzmann[1] - 1
leading_excess = w**2 / (12 * temp**2)
assert abs(excess - leading_excess) < 3e-4
at_crossing = moments(x, np.exp(-harmonic / cross_temp))
assert abs(at_crossing[1] / ground[1] - 1) < 1e-3
assert round(zero_point / ANG, 2) == 0.05
assert round(classical / ANG, 2) == 0.11

# Morse well with the same curvature
depth = depth_ev * EV
a = np.sqrt(k / (2 * depth))
xm = np.arange(-0.7, 2.5, 0.002) * ANG
morse = depth * (1 - np.exp(-a * xm)) ** 2
small_q = 5e-4
cold = moments(xm, np.exp(-morse / (2 * depth * small_q)))
cold_factor = cold[1] * k / (2 * depth * small_q)
assert abs((cold_factor - 1) / small_q - 5.5) < 0.2
assert abs(cold[0] / (1.5 * small_q / a) - 1) < 0.02
q = temp / (2 * depth)
morse_classical = moments(xm, np.exp(-morse / temp))
_, morse_quantum = quantum_moments(xm, morse, m, temp)
assert abs(morse_quantum[1] / morse_classical[1] - 1) < 0.03

# Desorption: simple rate against the outgoing Boltzmann flux
rate = w / (2 * np.pi) * np.exp(-depth / temp)
well_integral = np.exp(-morse / temp).sum() * (xm[1] - xm[0])
flux = np.sqrt(temp / (2 * np.pi * m)) * np.exp(-depth / temp)
flux_rate = flux / well_integral
assert abs(flux_rate / rate - 1) < 0.06

# Moving surface atom: the link spring is set by the lowest mode
oxygen = oxygen_amu * AMU
anchor_o = oxygen * (oxygen_wave * WAVENUMBER) ** 2
link_o = brentq(lambda s: chain(anchor_o, s, oxygen, m)[1][0] / w - 1,
                0.01 * k, 100 * k)
surface = chain(anchor_o, link_o, oxygen, m)

# Flexible molecule: the anchor spring is set by the lowest mode
al, methyls = al_amu * AMU, methyls_amu * AMU
link_f = al * methyls / (al + methyls) * (bend_wave * WAVENUMBER) ** 2
anchor_f = brentq(lambda s: chain(s, link_f, al, methyls)[1][0] / w - 1,
                  0.01 * k, 100 * k)
flexible = chain(anchor_f, link_f, al, methyls)

centre = np.array([al, methyls]) / (al + methyls)
molecule = np.array([0.0, 1.0])
distance = np.array([-1.0, 1.0])
for (stiffness, freq, shape), pick in ((surface, molecule),
                                       (flexible, centre)):
    by_modes = (shape * (temp / freq**2)) @ shape.T
    assert np.allclose(by_modes, temp * np.linalg.inv(stiffness), rtol=1e-8)
    weights = m * (pick @ shape) ** 2
    assert abs(weights.sum() - 1) < 1e-10
    for t in (0, temp):
        rigid = mode_variance(w, t) / m
        assert pick @ covariance(freq, shape, t) @ pick < rigid

cov_s = covariance(surface[1], surface[2], temp)
cov_f = covariance(flexible[1], flexible[2], temp)
rms_surface = np.sqrt(molecule @ cov_s @ molecule)
rms_distance = np.sqrt(distance @ cov_s @ distance)
rms_centre = np.sqrt(centre @ cov_f @ centre)
rms_al = np.sqrt(cov_f[0, 0])


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Molecular mass", mass_amu, "amu", 0)
show("Mode wavenumber", wave, "cm-1", 0)
show("Temperature", kelvin, "K", 0)
show("Mass in atomic units", m, "electron masses", 0)
print(f"Mode frequency in atomic units: {w:.4e} hartree")
print(f"Thermal energy in atomic units: {temp:.4e} hartree")
show("Mode quantum", w / EV, "eV", 5)
show("Thermal energy", temp / EV, "eV", 5)
show("Ratio of mode quantum to thermal energy", w / temp, "")
show("Force constant", k / EV * ANG**2, "eV/angstrom^2", 3)
show("Zero-point rms height", zero_point / ANG, "angstrom")
show("Zero-point rms height", zero_point / ANG / 10, "nm", 5)
show("Zero-point rms from diagonalization", np.sqrt(ground[1]) / ANG,
     "angstrom")
show("Classical rms height", classical / ANG, "angstrom")
show("Classical rms height", classical / ANG / 10, "nm", 5)
show("Full quantum rms height", full / ANG, "angstrom")
show("Full quantum rms from diagonalization", np.sqrt(thermal[1]) / ANG,
     "angstrom")
show("Quantum excess of variance", 100 * excess, "%", 2)
show("Leading-order quantum excess", 100 * leading_excess, "%", 2)
show("Wrong quadrature sum of the two limits", wrong_sum / ANG, "angstrom")
show("Temperature where the two limits are equal", cross_temp / KELVIN,
     "K", 1)
for other in (50.0, 200.0):
    wo = other * WAVENUMBER
    show(f"Zero-point rms at {other:.0f} cm-1",
         np.sqrt(mode_variance(wo, 0) / m) / ANG, "angstrom")
    show(f"Full quantum rms at {other:.0f} cm-1 and {kelvin:.0f} K",
         np.sqrt(mode_variance(wo, temp) / m) / ANG, "angstrom")
show("Morse well depth", depth_ev, "eV", 2)
show("Morse range parameter a", a * ANG, "1/angstrom", 3)
show("Morse expansion parameter q", q, "")
show("Morse leading-order variance factor", 1 + 5.5 * q, "", 3)
show("Morse classical variance factor",
     morse_classical[1] / classical**2, "", 3)
show("Morse leading-order outward shift", 1.5 * q / a / ANG, "angstrom")
show("Morse quantum outward shift", morse_quantum[0] / ANG, "angstrom")
show("Morse classical rms height", np.sqrt(morse_classical[1]) / ANG,
     "angstrom")
show("Morse quantum rms height", np.sqrt(morse_quantum[1]) / ANG, "angstrom")
show("Surface oxygen mass", oxygen_amu, "amu", 0)
show("Surface oxygen local wavenumber", oxygen_wave, "cm-1", 0)
show("Moving surface: rms molecular height", rms_surface / ANG, "angstrom")
show("Moving surface: rms molecule-oxygen distance", rms_distance / ANG,
     "angstrom")
show("Al mass in flexible molecule", al_amu, "amu", 0)
show("Mass of three methyl groups", methyls_amu, "amu", 0)
show("Free-molecule bending wavenumber", bend_wave, "cm-1", 0)
show("Flexible molecule: rms centre-of-mass height", rms_centre / ANG,
     "angstrom")
show("Flexible molecule: rms Al height", rms_al / ANG, "angstrom")
print(f"Vibrations before desorption: {w / (2 * np.pi) / rate:.1e}")
print(f"Mean residence time: {TIME_S / rate:.1e} s")
show("Flux rate divided by simple rate", flux_rate / rate, "", 3)
print("OK")
```

Output:

```
Molecular mass: 72 amu
Mode wavenumber: 100 cm-1
Temperature: 400 K
Mass in atomic units: 131248 electron masses
Mode frequency in atomic units: 4.5563e-04 hartree
Thermal energy in atomic units: 1.2667e-03 hartree
Mode quantum: 0.01240 eV
Thermal energy: 0.03447 eV
Ratio of mode quantum to thermal energy: 0.3597
Force constant: 2.648 eV/angstrom^2
Zero-point rms height: 0.0484 angstrom
Zero-point rms height: 0.00484 nm
Zero-point rms from diagonalization: 0.0484 angstrom
Classical rms height: 0.1141 angstrom
Classical rms height: 0.01141 nm
Full quantum rms height: 0.1147 angstrom
Full quantum rms from diagonalization: 0.1147 angstrom
Quantum excess of variance: 1.07 %
Leading-order quantum excess: 1.08 %
Wrong quadrature sum of the two limits: 0.1239 angstrom
Temperature where the two limits are equal: 71.9 K
Zero-point rms at 50 cm-1: 0.0684 angstrom
Full quantum rms at 50 cm-1 and 400 K: 0.2285 angstrom
Zero-point rms at 200 cm-1: 0.0342 angstrom
Full quantum rms at 200 cm-1 and 400 K: 0.0583 angstrom
Morse well depth: 0.60 eV
Morse range parameter a: 1.485 1/angstrom
Morse expansion parameter q: 0.0287
Morse leading-order variance factor: 1.158
Morse classical variance factor: 1.209
Morse leading-order outward shift: 0.0290 angstrom
Morse quantum outward shift: 0.0326 angstrom
Morse classical rms height: 0.1254 angstrom
Morse quantum rms height: 0.1260 angstrom
Surface oxygen mass: 16 amu
Surface oxygen local wavenumber: 400 cm-1
Moving surface: rms molecular height: 0.1136 angstrom
Moving surface: rms molecule-oxygen distance: 0.0993 angstrom
Al mass in flexible molecule: 27 amu
Mass of three methyl groups: 45 amu
Free-molecule bending wavenumber: 200 cm-1
Flexible molecule: rms centre-of-mass height: 0.1065 angstrom
Flexible molecule: rms Al height: 0.0784 angstrom
Vibrations before desorption: 3.6e+07
Mean residence time: 1.2e-05 s
Flux rate divided by simple rate: 0.969
OK
```
